# Ionizing tails of Maxwellian and Druyvesteyn electrons at equal mean energy: a numerical check

```python
# Result under test: at equal mean energy, the electron fractions above U are
#   Maxwellian:   erfc(sqrt(x)) + 2 sqrt(x/pi) exp(-x),   x = U/T
#   Druyvesteyn:  Gamma(3/4, y) / Gamma(3/4),             y = (U/b)^2
# with T = 2<E>/3 and b = <E> Gamma(3/4)/Gamma(5/4), all energies in eV.
# Velocity distributions: exp(-E/T) and exp(-(E/b)^2), with E = m v^2/2.
# Ionization model: cross section proportional to E-U above U, zero below.
# The independent road is direct quadrature over speed in SI units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erfc, gamma, gammaincc

mean_energy = 4.5
U = 15.76
speed_unit = np.sqrt(2 * const.e / const.m_e)  # speed at 1 eV, m/s


def speed_integral(power, scale, weight, e_min=0.0):
    """Integral of weight(E, v) f(v) 4 pi v^2 dv above energy e_min."""
    def integrand(v):
        energy = 0.5 * const.m_e * v**2 / const.e
        shape = np.exp(-(energy / scale)**power)
        return 4 * np.pi * v**2 * shape * weight(energy, v)
    low, high = speed_unit * np.sqrt(e_min), speed_unit * np.sqrt(200.0)
    return quad(integrand, low, high, epsabs=0, epsrel=1e-10, limit=300)[0]


def average(power, scale, weight, e_min=0.0):
    total = speed_integral(power, scale, lambda E, v: 1.0)
    return speed_integral(power, scale, weight, e_min) / total


def close(a, b, tol=1e-7):
    return abs(a - b) <= tol * abs(b)


# Derived formulas
T = 2 * mean_energy / 3
g34, g54 = gamma(0.75), gamma(1.25)
b = mean_energy * g34 / g54
A_M = 2 / (np.sqrt(np.pi) * T**1.5)
A_D = 2 / (g34 * b**1.5)
x, y = U / T, (U / b)**2


def above_M(E):
    r = E / T
    return erfc(np.sqrt(r)) + 2 * np.sqrt(r / np.pi) * np.exp(-r)


def above_D(E):
    return gammaincc(0.75, (E / b)**2)


S_M, S_D = above_M(U), above_D(U)

# Scales from a root search on the mean energy
T_num = brentq(lambda s: average(1, s, lambda E, v: E) - mean_energy, 1, 15)
b_num = brentq(lambda s: average(2, s, lambda E, v: E) - mean_energy, 1, 15)
assert close(T, T_num) and close(b, b_num)

# Fractions above threshold
S_M_num = average(1, T_num, lambda E, v: 1.0, U)
S_D_num = average(2, b_num, lambda E, v: 1.0, U)
assert close(S_M, S_M_num, 1e-6) and close(S_D, S_D_num, 1e-6)

# Bounds on the Druyvesteyn fraction from repeated integration by parts
lead = y**-0.25 * np.exp(-y) / g34
lower = lead * (1 - 1 / (4 * y))
upper = lead * (1 - 1 / (4 * y) + 5 / (16 * y**2))
assert lower < S_D_num < upper < lead

# Crossings of the two energy distributions
L = np.log(A_M / A_D)
root = np.sqrt(1 / T**2 - 4 * L / b**2)
E1, E2 = b**2 / 2 * (1 / T - root), b**2 / 2 * (1 / T + root)
norm_M = quad(lambda E: np.sqrt(E) * np.exp(-E / T_num), 0, 150, limit=300)[0]
norm_D = quad(lambda E: np.sqrt(E) * np.exp(-(E / b_num)**2), 0, 150,
              limit=300)[0]


def difference(E):
    return np.sqrt(E) * (np.exp(-E / T_num) / norm_M
                         - np.exp(-(E / b_num)**2) / norm_D)


grid = np.linspace(0.01, 60, 6000)
signs = np.sign(difference(grid))
changes = np.flatnonzero(signs[1:] != signs[:-1])
assert len(changes) == 2 and signs[0] > 0 and signs[-1] > 0
found = [brentq(difference, grid[i], grid[i + 1]) for i in changes]
assert close(E1, found[0], 1e-5) and close(E2, found[1], 1e-5)
for E_cross in (E1, E2):
    assert close(above_M(E_cross),
                 average(1, T_num, lambda E, v: 1.0, E_cross), 1e-6)
    assert close(above_D(E_cross),
                 average(2, b_num, lambda E, v: 1.0, E_cross), 1e-6)

# Mean energy of the electrons above threshold
tail_M = T * gamma(2.5) * gammaincc(2.5, x) / (gamma(1.5) * gammaincc(1.5, x))
tail_D = b * g54 * gammaincc(1.25, y) / (g34 * gammaincc(0.75, y))
assert close(tail_M, average(1, T_num, lambda E, v: E, U) / S_M_num, 1e-6)
assert close(tail_D, average(2, b_num, lambda E, v: E, U) / S_D_num, 1e-6)
ex_M, ex_D = tail_M - U, tail_D - U

# Rate integrals for the linear cross section
J_M = 2 / np.sqrt(np.pi) * np.sqrt(T) * (U + 2 * T) * np.exp(-x)
J_D = np.sqrt(np.pi) / (2 * g34) * b**1.5 * erfc(U / b)
J_M_num = average(1, T_num, lambda E, v: (E - U) * v, U) / speed_unit
J_D_num = average(2, b_num, lambda E, v: (E - U) * v, U) / speed_unit
assert close(J_M, J_M_num, 1e-6) and close(J_D, J_D_num, 1e-6)
w_M, w_D = J_M / (S_M * ex_M), J_D / (S_D * ex_D)

print(f"mean energy: {mean_energy:.2f} eV")
print(f"threshold U: {U:.2f} eV")
print(f"Gamma(3/4): {g34:.5f}")
print(f"Gamma(5/4): {g54:.5f}")
print(f"Maxwellian T: {T:.4f} eV")
print(f"Druyvesteyn b: {b:.4f} eV")
print(f"A_M: {A_M:.5f} eV^-3/2")
print(f"A_D: {A_D:.5f} eV^-3/2")
print(f"x = U/T: {x:.4f}")
print(f"sqrt(x): {np.sqrt(x):.4f}")
print(f"U/b: {U / b:.4f}")
print(f"y = (U/b)^2: {y:.4f}")
print(f"exp(-x): {np.exp(-x):.4e}")
print(f"exp(-y): {np.exp(-y):.4e}")
print(f"erfc(sqrt(x)): {erfc(np.sqrt(x)):.4e}")
print(f"2 sqrt(x/pi) exp(-x): {2 * np.sqrt(x / np.pi) * np.exp(-x):.4e}")
print(f"Maxwellian fraction above U: {S_M:.4e} = {100 * S_M:.3f} %")
print(f"Maxwellian fraction by quadrature: {S_M_num:.4e}")
print(f"Gamma(3/4,y): {g34 * S_D:.4e}")
print(f"Druyvesteyn one-term estimate: {lead:.4e}")
print(f"Druyvesteyn lower bound, two terms: {lower:.4e}")
print(f"Druyvesteyn upper bound, three terms: {upper:.4e}")
print(f"Druyvesteyn fraction above U: {S_D:.4e} = {100 * S_D:.4f} %")
print(f"Druyvesteyn fraction by quadrature: {S_D_num:.4e}")
print(f"ratio of fractions M/D: {S_M / S_D:.2f}")
print(f"electrons above U per 10000, M: {1e4 * S_M:.1f}")
print(f"electrons above U per 10000, D: {1e4 * S_D:.1f}")
print(f"ln(A_M/A_D): {L:.4f}")
print(f"lower crossing: {E1:.3f} eV")
print(f"upper crossing: {E2:.3f} eV")
print(f"M share below lower crossing: {100 * (1 - above_M(E1)):.2f} %")
print(f"D share below lower crossing: {100 * (1 - above_D(E1)):.2f} %")
print(f"M share between crossings: {100 * (above_M(E1) - above_M(E2)):.2f} %")
print(f"D share between crossings: {100 * (above_D(E1) - above_D(E2)):.2f} %")
print(f"M share above upper crossing: {100 * above_M(E2):.2f} %")
print(f"D share above upper crossing: {100 * above_D(E2):.2f} %")
print(f"F_M/F_D at U: {A_M / A_D * np.exp(y - x):.3f}")
print(f"mean energy of M electrons above U: {tail_M:.3f} eV")
print(f"mean energy of D electrons above U: {tail_D:.3f} eV")
print(f"mean excess energy, M: {ex_M:.3f} eV")
print(f"mean excess energy, D: {ex_D:.3f} eV")
print(f"ratio of mean excess energies M/D: {ex_M / ex_D:.3f}")
print(f"erfc(U/b): {erfc(U / b):.4e}")
print(f"rate integral J_M: {J_M:.4e} eV^3/2")
print(f"rate integral J_D: {J_D:.4e} eV^3/2")
print(f"excess-weighted mean sqrt(E), M: {w_M:.3f} eV^1/2")
print(f"excess-weighted mean sqrt(E), D: {w_D:.3f} eV^1/2")
print(f"ratio of weighted mean sqrt(E) M/D: {w_M / w_D:.3f}")
print(f"model rate ratio k_M/k_D: {J_M / J_D:.2f}")
print("all good")
```

Running it gives:

```
mean energy: 4.50 eV
threshold U: 15.76 eV
Gamma(3/4): 1.22542
Gamma(5/4): 0.90640
Maxwellian T: 3.0000 eV
Druyvesteyn b: 6.0838 eV
A_M: 0.21716 eV^-3/2
A_D: 0.10876 eV^-3/2
x = U/T: 5.2533
sqrt(x): 2.2920
U/b: 2.5905
y = (U/b)^2: 6.7106
exp(-x): 5.2301e-03
exp(-y): 1.2179e-03
erfc(sqrt(x)): 1.1894e-03
2 sqrt(x/pi) exp(-x): 1.3526e-02
Maxwellian fraction above U: 1.4716e-02 = 1.472 %
Maxwellian fraction by quadrature: 1.4716e-02
Gamma(3/4,y): 7.3255e-04
Druyvesteyn one-term estimate: 6.1751e-04
Druyvesteyn lower bound, two terms: 5.9451e-04
Druyvesteyn upper bound, three terms: 5.9879e-04
Druyvesteyn fraction above U: 5.9779e-04 = 0.0598 %
Druyvesteyn fraction by quadrature: 5.9779e-04
ratio of fractions M/D: 24.62
electrons above U per 10000, M: 147.2
electrons above U per 10000, D: 6.0
ln(A_M/A_D): 0.6914
lower crossing: 2.639 eV
upper crossing: 9.699 eV
M share below lower crossing: 37.61 %
D share below lower crossing: 28.72 %
M share between crossings: 53.29 %
D share between crossings: 66.55 %
M share above upper crossing: 9.10 %
D share above upper crossing: 4.73 %
F_M/F_D at U: 8.574
mean energy of M electrons above U: 18.986 eV
mean energy of D electrons above U: 16.831 eV
mean excess energy, M: 3.226 eV
mean excess energy, D: 1.071 eV
ratio of mean excess energies M/D: 3.011
erfc(U/b): 2.4879e-04
rate integral J_M: 2.2242e-01 eV^3/2
rate integral J_D: 2.7000e-03 eV^3/2
excess-weighted mean sqrt(E), M: 4.685 eV^1/2
excess-weighted mean sqrt(E), D: 4.216 eV^1/2
ratio of weighted mean sqrt(E) M/D: 1.111
model rate ratio k_M/k_D: 82.38
all good
```
